**Copper electromigration lifetime and line cross-section**

For transport along the top interface and a full-section void of critical length $\alpha w$, the program tests $t=\alpha wh\,kT/(\delta DF)$ with $F=Z^*e\rho j$. Here $w$ and $h$ are line width and height, $\delta$ and $D$ are interface thickness and diffusivity, $Z^*$ is the effective charge magnitude, $\rho$ is resistivity and $j$ is current density. It asserts the drift law against a hopping master equation, and the lifetime formula against a discretized stress equation for several widths, heights and current densities. It also asserts agreement of void growth with a Fourier series, the threshold length for void saturation, the nucleation time, and the different scaling produced by sidewall transport. For a 100 nm by 180 nm line at 573 K and 2.5 MA/cm², the output gives a lifetime of 112 h. Halving both dimensions leaves one quarter of it at fixed current density and one sixteenth at fixed current. In a 15 µm line that starts free of stress, with the effective modulus held fixed, back-stress raises the model's local width exponent to about 1.7 and leaves the height exponent at one. A 10% resistance-rise criterion leaves the fixed-current-density ratio near 0.25, because current crowding in the liner next to the via gives the required rise at about the moment copper contact is lost. The printed ratio of 0.35 assumes instead that current fills the liner section evenly, which overestimates the extra void length.

## Program and output

```python
"""
Result under test: copper electromigration lifetime
    t = alpha*w*h*kT / (delta*D*F),   F = Z*e*rho*j
for top-interface transport and a full-section void of critical length alpha*w.
w, h: line width and height; delta, D: interface thickness and diffusivity;
F: electron-wind force; rho: resistivity; j: current density; Z: effective
charge magnitude. Stress is positive in tension and starts at zero; D is taken as independent of it. B is the effective modulus,
Omega the atomic volume, G = F/Omega, kappa = D_eff*B*Omega/kT.
Internal quantities are SI, except the activation energy, which is in eV. Material parameters are rough model values.
"""
import numpy as np
from scipy.constants import k, e, hbar, pi
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq

nm, um, hour = 1e-9, 1e-6, 3600.0
year = 365.25 * 24 * hour
width, height, length = 100*nm, 180*nm, 100*um
delta, alpha, Z = 0.5*nm, 1.0, 1.0
D0, activation = 1e-6, 0.95
T, j, rho = 573.0, 2.5e10, 4e-8
T_use, j_use, rho_use = 378.0, 1e10, 2.8e-8
B, Omega, hop = 10e9, 1.18e-29, 0.256*nm


def interface_D(temp):
    return D0 * np.exp(-activation*e/(k*temp))


def formula_time(w, h, temp=T, current=j, resistivity=rho):
    force = Z*e*resistivity*current
    return alpha*w*h*k*temp/(delta*interface_D(temp)*force)


# Average diffusivity from a pixel map; overlapping fast paths count once.
def section_D(w, h, top=0, side=0, bottom=0, boundary=0, lattice=0):
    nw, nh = round(w/delta), round(h/delta)
    field = np.full((nh, nw), float(lattice))
    field[0, :] = np.maximum(field[0, :], top)
    field[-1, :] = np.maximum(field[-1, :], bottom)
    field[:, [0, -1]] = np.maximum(field[:, [0, -1]], side)
    field[:, nw//2] = np.maximum(field[:, nw//2], boundary)
    return field.mean()


# Dimensionless stress problem: x/L, stress/(G*L), kappa*t/L^2.
N = 800
dx = 1/N


def stress_modes(open_void):
    diagonal = np.full(N, -2.0*N*N)
    diagonal[0] = -(3.0 if open_void else 1.0)*N*N
    diagonal[-1] = -1.0*N*N
    values, vectors = eigh_tridiagonal(diagonal, np.full(N-1, 1.0*N*N))
    source = np.zeros(N)
    source[-1] = -N
    if not open_void:
        source[0] = N
    return values, vectors, source


open_modes, blocked_modes = stress_modes(True), stress_modes(False)


def stress(tau, modes, initial=None):
    values, vectors, source = modes
    z = values*tau
    safe = np.where(np.abs(z) < 1e-12, 1.0, z)
    ratio = np.where(np.abs(z) < 1e-12, 1.0, np.expm1(safe)/safe)
    amplitudes = tau*ratio*(vectors.T @ source)
    if initial is not None:
        amplitudes += np.exp(z)*(vectors.T @ initial)
    return vectors @ amplitudes


def void_scaled(tau, initial=None):
    return -dx*stress(tau, open_modes, initial).sum()


def simulated_time(w, h, line=length, current=j, temp=T, resistivity=rho):
    gradient = Z*e*resistivity*current/Omega
    target = alpha*w*B/(gradient*line**2)
    if target >= 0.5:
        return np.inf
    tau = brentq(lambda x: void_scaled(x)-target, 0, 8, xtol=1e-13)
    D_eff = section_D(w, h, top=interface_D(temp))
    return tau*line**2*k*temp/(D_eff*B*Omega)


D = interface_D(T)
F = Z*e*rho*j
G = F/Omega
speed_layer = D*F/(k*T)
speed_void = speed_layer*delta/height
life = simulated_time(width, height)
life_formula = formula_time(width, height)

# Drift from the probability distribution of biased hops on a chain.
sites = np.arange(-100, 101)


def hop_moments(bias, duration=30.0):
    right, left = np.exp(bias/2), np.exp(-bias/2)
    rates = np.diag(np.full(200, right), -1) + np.diag(np.full(200, left), 1)
    rates -= np.diag(rates.sum(axis=0))
    probability = expm(rates*duration)[:, 100]
    mean = sites @ probability
    variance = sites**2 @ probability - mean**2
    return mean/duration, variance/(2*duration)


bias = F*hop/(k*T)
drift_hop, _ = hop_moments(bias)
_, diffusion_hop = hop_moments(0.0)
assert abs(drift_hop/(diffusion_hop*bias)-1) < 1e-5
strong_drift, _ = hop_moments(2.0)
strong_ratio = strong_drift/(2*diffusion_hop)
assert strong_ratio > 1.1  # the linear law must fail at strong bias

# Finite-line void growth against its independent Fourier series.
odd = np.arange(400) + 0.5
for tau in (0.01, 0.1, 0.5):
    terms = 2*(-1.0)**np.arange(400)/(odd*pi)**3*np.exp(-(odd*pi)**2*tau)
    assert abs(void_scaled(tau)/(0.5-terms.sum())-1) < 1e-4

# Lifetime at several independent widths, heights and current densities.
for w, h, current in ((width, height, j), (width/2, height, j),
                      (width, height/2, j), (width/2, height/2, j),
                      (width, height, 2*j)):
    assert abs(simulated_time(w, h, current=current)
               / formula_time(w, h, current=current)-1) < 1e-3
half_w = simulated_time(width/2, height)/life
half_h = simulated_time(width, height/2)/life
half_both = simulated_time(width/2, height/2)/life
fixed_current = simulated_time(width/2, height/2, current=4*j)/life
assert abs(fixed_current-1/16) < 1e-4


# Sidewall transport is a counterexample to width-times-height scaling.
def side_time(w, h):
    return alpha*w/(section_D(w, h, side=D)*F/(k*T))


side_half_w = side_time(width/2, height)/side_time(width, height)
side_half_h = side_time(width, height/2)/side_time(width, height)
assert abs(side_half_w-0.25) < 1e-3 and abs(side_half_h-1) < 1e-3

# Saturation, immortality and changed width exponent near the threshold.
immortal = np.sqrt(2*B*alpha*width/G)
for factor, reaches in ((0.99, False), (1.01, True)):
    line = factor*immortal
    final_void = G*line**2/B*void_scaled(20)
    assert (final_void > alpha*width) == reaches
short = 15*um
short_ratio = simulated_time(width, height, short)/life_formula
width_slope = np.log(simulated_time(1.02*width, height, short)
                     / simulated_time(0.98*width, height, short))/np.log(1.02/0.98)
h_up, h_down = 200*nm, 160*nm
height_slope = np.log(simulated_time(width, h_up, short)
                      / simulated_time(width, h_down, short))/np.log(h_up/h_down)
assert width_slope > 1.1 and abs(height_slope-1) < 1e-6

# Stress at the anode when the long line fails.
D_eff = section_D(width, height, top=D)
kappa = D_eff*B*Omega/(k*T)
tau_life = kappa*life/length**2
anode = G*length*(stress(tau_life, open_modes)[-1]-dx/2)
assert abs(-anode/(2*G*np.sqrt(kappa*life/pi))-1) < 0.005

# Nucleation with a blocked cathode, followed by void growth.
critical_stress = 40e6
critical_scaled = critical_stress/(G*length)
tau_nuc = brentq(lambda x: stress(x, blocked_modes)[0]+dx/2-critical_scaled,
                 1e-7, 0.1, xtol=1e-13)
nuc_formula = pi*critical_stress**2/(4*G**2*kappa)
nuc_time = tau_nuc*length**2/kappa
assert abs(nuc_time/nuc_formula-1) < 0.01
initial = stress(tau_nuc, blocked_modes)
target = alpha*width*B/(G*length**2)
tau_growth = brentq(lambda x: void_scaled(x, initial)-target, 0, 2, xtol=1e-13)
delay = (tau_nuc+tau_growth)/tau_life-1
assert 0 < delay < tau_nuc/tau_life

# Sizes of neglected paths; the wall and boundary diffusivity ratios are assumed.
wall_ratio, boundary_ratio = 0.01, 0.1
wall_gain = section_D(width, height, top=D, side=wall_ratio*D,
                      bottom=wall_ratio*D)/D_eff-1
boundary_gain = section_D(width, height, top=D, boundary=boundary_ratio*D)/D_eff-1
assert abs(wall_gain/(wall_ratio*(1+2*height/width))-1) < 0.02
assert abs(boundary_gain/(boundary_ratio*height/width)-1) < 0.02
lattice_D = 2e-5*np.exp(-2.04*e/(k*T))
lattice_gain = section_D(width, height, top=D, lattice=lattice_D)/D_eff-1

# Rough diffuse-surface resistivity increase from free-electron theory.
density = 1/Omega
rho_path = hbar*(3*pi**2*density)**(1/3)/(density*e**2)
extra_rho = 3/8*rho_path*(1/width+1/height)
size_ratio = half_both*rho/(rho+extra_rho)

# Rough steady heating: cylindrical wire above a plane heat sink.
sink_distance, conductivity = 1*um, 0.4
line_power = j**2*rho*width*height
heating = line_power*np.log(2*sink_distance/((width+height)/4))/(2*pi*conductivity)
heating_life = (simulated_time(width, height, temp=T+heating)/life-1)*100

# Void length beyond the via for a ten-percent resistance rise, if current
# filled the liner section evenly. Crowding near the via makes the true length
# much shorter, so the both-halved ratio stays near 0.25.
liner, liner_rho, rise = 3*nm, 2e-6, 0.10


def extra_void(w, h):
    line_resistance = rho*length/(w*h)
    liner_per_length = liner_rho/(liner*(2*h+w))
    return rise*line_resistance/liner_per_length


extra_full = extra_void(width, height)
extra_half = extra_void(width/2, height/2)
criterion_ratio = half_both*((width/2+extra_half)/(width/2))/((width+extra_full)/width)
liner_j = j*width*height/(liner*(2*height+width))
slit_depth = 20*nm
slit_life = slit_depth*width*alpha*width/(speed_layer*delta*width)
life_use = simulated_time(width, height, current=j_use, temp=T_use,
                          resistivity=rho_use)
assert abs(life_use/formula_time(width, height, T_use, j_use, rho_use)-1) < 1e-3
immortal_use = np.sqrt(2*B*alpha*width*Omega/(Z*e*rho_use*j_use))


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Line width", width/nm, "nm")
show("Line height", height/nm, "nm")
show("Line length", length/um, "um")
show("Critical void length / width", alpha)
show("Interface thickness", delta/nm, "nm")
show("Diffusion prefactor", D0*1e4, "cm2/s")
show("Activation energy", activation, "eV")
show("Effective charge magnitude", Z)
show("Test temperature", T, "K")
show("Test current density", j/1e10, "MA/cm2")
show("Test resistivity", rho*1e8, "uohm cm")
show("Effective modulus", B/1e9, "GPa")
show("Atomic volume", Omega/nm**3, "nm3")
show("Thermal energy", k*T/e, "eV")
show("Interface diffusivity", D*1e4, "cm2/s")
show("Wind force", F/e*um, "eV/um")
show("Force times hop length / kT", bias)
show("Hopping drift / linear law at bias 2", strong_ratio)
show("Drift speed within interface", speed_layer*hour/nm, "nm/h")
show("Void growth speed", speed_void*hour/nm, "nm/h")
show("Lifetime from stress simulation", life/hour, "h")
show("Lifetime from formula", life_formula/hour, "h")
show("Lifetime ratio, half width", half_w)
show("Lifetime ratio, half height", half_h)
show("Lifetime ratio, both halved, fixed j", half_both)
show("Lifetime ratio, both halved, fixed current", fixed_current)
show("Sidewalls only: ratio, half width", side_half_w)
show("Sidewalls only: ratio, half height", side_half_h)
show("Immortal length at test", immortal/um, "um")
show("Short line length", short/um, "um")
show("Short-line lifetime / long-line formula", short_ratio)
show("Short-line width exponent", width_slope)
show("Short-line height exponent", height_slope)
show("Anode stress at failure", anode/1e6, "MPa")
show("Assumed nucleation stress", critical_stress/1e6, "MPa")
show("Nucleation time", nuc_time/hour, "h")
show("Net lifetime delay from nucleation", delay*100, "%")
show("Liner-wall flux gain (D ratio 0.01)", wall_gain*100, "%")
show("Grain-boundary flux gain (D ratio 0.1)", boundary_gain*100, "%")
show("Lattice flux gain", lattice_gain*100, "%")
show("Extra surface resistivity on halving", extra_rho*1e8, "uohm cm")
show("Both-halved ratio with that resistivity", size_ratio)
show("Joule temperature rise", heating, "K")
show("Lifetime change from Joule heating", heating_life, "%")
show("Slit void depth", slit_depth/nm, "nm")
show("Slit-void growth time", slit_life/hour, "h")
show("Liner thickness", liner/nm, "nm")
show("Liner resistivity", liner_rho*1e8, "uohm cm")
show("Extra void for 10% rise, if liner current were uniform", extra_full/nm, "nm")
show("Extra void after halving w and h, same assumption", extra_half/nm, "nm")
show("Both-halved ratio with 10% criterion, same assumption", criterion_ratio)
show("Mean liner current density after void opens", liner_j/1e10, "MA/cm2")
show("Use temperature", T_use, "K")
show("Use current density", j_use/1e10, "MA/cm2")
show("Use resistivity", rho_use*1e8, "uohm cm")
show("Use lifetime", life_use/year, "years")
show("Immortal length at use", immortal_use/um, "um")
print("all tests passed")
```

Output:

```
Line width: 100 nm
Line height: 180 nm
Line length: 100 um
Critical void length / width: 1
Interface thickness: 0.5 nm
Diffusion prefactor: 0.01 cm2/s
Activation energy: 0.95 eV
Effective charge magnitude: 1
Test temperature: 573 K
Test current density: 2.5 MA/cm2
Test resistivity: 4 uohm cm
Effective modulus: 10 GPa
Atomic volume: 0.0118 nm3
Thermal energy: 0.049377 eV
Interface diffusivity: 4.4091e-11 cm2/s
Wind force: 0.001 eV/um
Force times hop length / kT: 5.1846e-06
Hopping drift / linear law at bias 2: 1.1751
Drift speed within interface: 321.46 nm/h
Void growth speed: 0.89293 nm/h
Lifetime from stress simulation: 111.99 h
Lifetime from formula: 111.99 h
Lifetime ratio, half width: 0.5
Lifetime ratio, half height: 0.5
Lifetime ratio, both halved, fixed j: 0.25
Lifetime ratio, both halved, fixed current: 0.0625
Sidewalls only: ratio, half width: 0.25
Sidewalls only: ratio, half height: 1
Immortal length at test: 12.137 um
Short line length: 15 um
Short-line lifetime / long-line formula: 1.3555
Short-line width exponent: 1.7319
Short-line height exponent: 1
Anode stress at failure: -131.48 MPa
Assumed nucleation stress: 40 MPa
Nucleation time: 10.362 h
Net lifetime delay from nucleation: 1.222 %
Liner-wall flux gain (D ratio 0.01): 4.58 %
Grain-boundary flux gain (D ratio 0.1): 17.95 %
Lattice flux gain: 0.00018583 %
Extra surface resistivity on halving: 0.38427 uohm cm
Both-halved ratio with that resistivity: 0.22809
Joule temperature rise: 0.60025 K
Lifetime change from Joule heating: -1.8905 %
Slit void depth: 20 nm
Slit-void growth time: 12.443 h
Liner thickness: 3 nm
Liner resistivity: 200 uohm cm
Extra void for 10% rise, if liner current were uniform: 15.333 nm
Extra void after halving w and h, same assumption: 30.667 nm
Both-halved ratio with 10% criterion, same assumption: 0.34971
Mean liner current density after void opens: 32.609 MA/cm2
Use temperature: 378 K
Use current density: 1 MA/cm2
Use resistivity: 2.8 uohm cm
Use lifetime: 615.2 years
Immortal length at use: 22.936 um
all tests passed
```
